## Lorenz ratio of Dirac carriers at neutrality

The Lorenz ratio $L=\kappa/(\sigma T)$ compares the electronic heat conductivity $\kappa$, taken at zero electric current, with the electrical conductivity $\sigma$. Its reference value here is
$$L_0=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2 .$$
This section derives $L$ for a neutral layer of non-interacting Dirac carriers whose conductivity per energy follows a power law, and then applies it to a graphene model with short-range disorder.

### Premises and conventions

1. The layer is two-dimensional. In one valley the carriers obey $H=\hbar v(k_x\sigma_x+k_y\sigma_y)$; the second valley is the mirror image $k_x\to-k_x$. With two spins there are four equivalent species. The bands $E=s\hbar v|\mathbf k|$, $s=\pm1$, are continued to all energies.
2. Carriers do not interact with one another. They scatter elastically from static, isotropic disorder, and the semiclassical Boltzmann equation is used at all energies.
3. The response is linear in the electric field $\boldsymbol{\mathcal E}$ and in the temperature gradient $\nabla T$. There is no magnetic field.
4. States in both bands are counted as electron states of charge $-e$, with $e>0$. Energies are measured from the Dirac point, and $\mu$ is the chemical potential on that scale.
5. $\sigma$ and $\kappa$ are sheet quantities: current and heat current are taken per unit width. Phonon heat is not included in $\kappa$.

The density of states for all four species is
$$D(E)=4\,\frac{|E|}{2\pi\hbar^2v^2}=\frac{2|E|}{\pi\hbar^2v^2},$$
because one species has $k^2/(4\pi)$ states per area within a circle of radius $k=|E|/(\hbar v)$.

Neutrality means that the electrons in the upper band are as many as the empty states in the lower band. At $\mu=0$ the Fermi function satisfies $f_0(-E)=1-f_0(E)$, and $D$ is even, so
$$\int_0^\infty D f_0\,dE=\int_{-\infty}^0D(1-f_0)\,dE .$$
Thus $\mu=0$ is the neutral state at every temperature.

### Step 1: the transport coefficients

Let $f=f_0+\delta f$, where $f_0$ has the local $T$ and $\mu$. Its gradient is
$$\nabla f_0=\left(-\frac{\partial f_0}{\partial E}\right)\left[\nabla\mu+\frac{E-\mu}{T}\nabla T\right].$$
The force $-e\boldsymbol{\mathcal E}$ adds $-e\boldsymbol{\mathcal E}\cdot\mathbf v\,\partial f_0/\partial E$ to the drift side of the Boltzmann equation. With the electrochemical field $\boldsymbol{\mathcal E}^*=\boldsymbol{\mathcal E}+\nabla\mu/e$, the linear steady-state equation becomes
$$\left(-\frac{\partial f_0}{\partial E}\right)\mathbf v\cdot\left[e\boldsymbol{\mathcal E}^*+\frac{E-\mu}{T}\nabla T\right]=-\frac{\delta f}{\tau(E)} .$$

The relaxation time on the right is justified as follows. The drift side is a function of energy times $\hat{\mathbf k}\cdot\mathbf a$, with $\mathbf a$ a fixed vector. Try a $\delta f$ of the same form. Elastic scattering through an angle $\theta$, with a rate even in $\theta$, replaces $\hat{\mathbf k}'$ by its mean component $\hat{\mathbf k}\cos\theta$. The collision term is therefore $-\delta f/\tau$, with
$$\frac1\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta),$$
where $W_{\mathbf k\mathbf k'}$ is the transition rate.

The electric current is the sum of $-e\mathbf v\,\delta f$, and the heat current is the sum of $(E-\mu)\mathbf v\,\delta f$. The angular average of $v_iv_j$ is $\tfrac12v^2\delta_{ij}$. Define
$$\Sigma(E)=\tfrac12e^2v^2\tau(E)D(E),\qquad K_n=\int_{-\infty}^{\infty}\Sigma(E)(E-\mu)^n\left(-\frac{\partial f_0}{\partial E}\right)dE .$$
Inserting $\delta f$ then gives
$$\mathbf j=K_0\boldsymbol{\mathcal E}^*+\frac{K_1}{eT}\nabla T,\qquad
\mathbf q=-\frac{K_1}{e}\boldsymbol{\mathcal E}^*-\frac{K_2}{e^2T}\nabla T .$$

At uniform temperature $\sigma=K_0$. At $\mathbf j=0$ the field is $\boldsymbol{\mathcal E}^*=S\nabla T$, with the Seebeck coefficient
$$S=-\frac{K_1}{eTK_0}.$$
Substituting this field into $\mathbf q=-\kappa\nabla T$ yields
$$\kappa=\frac{1}{e^2T}\left(K_2-\frac{K_1^2}{K_0}\right).$$

### Step 2: neutrality and the power law

Now set $\mu=0$ and let $\Sigma(E)=C|E|^p$, with $C>0$ independent of energy and $p\ge0$. Write $x=E/(k_BT)$ and
$$F(x)=\frac{e^x}{(e^x+1)^2},\qquad -\frac{\partial f_0}{\partial E}=\frac{F(x)}{k_BT}.$$
Multiplying the numerator and denominator of $F$ by $e^{-2x}$ shows that $F(-x)=F(x)$. The integrand of $K_1$, proportional to $x|x|^pF(x)$, is odd, so
$$K_1=0,\qquad S=0,\qquad \kappa=\frac{K_2}{e^2T}.$$
In a temperature gradient the contributions of the two bands to the charge current cancel, while their contributions to the heat current add.

With
$$J_s=\int_{-\infty}^{\infty}|x|^sF(x)\,dx ,$$
the remaining coefficients are $K_0=C(k_BT)^pJ_p$ and $K_2=C(k_BT)^{p+2}J_{p+2}$. Hence
$$L=\frac{K_2}{e^2T^2K_0}=\left(\frac{k_B}{e}\right)^2\frac{J_{p+2}}{J_p}.$$
The prefactor $C$ and the temperature have cancelled, provided that $C$ is the same in both integrals.

### Step 3: the integrals

For $s>0$ use the evenness of $F$ and the relation $F(x)=-\dfrac{d}{dx}\dfrac1{e^x+1}$. Integration by parts gives
$$J_s=2\left[-\frac{x^s}{e^x+1}\right]_0^\infty+2s\int_0^\infty\frac{x^{s-1}}{e^x+1}\,dx .$$
The bracket vanishes at both ends. In the integral, expand
$$\frac1{e^x+1}=\sum_{n=1}^{N}(-1)^{n+1}e^{-nx}+(-1)^N\frac{e^{-Nx}}{e^x+1}.$$
The magnitude of the last term is at most $e^{-(N+1)x}$. Its contribution to the integral is therefore at most $\Gamma(s)/(N+1)^s$, which tends to zero as $N\to\infty$. Each term of the sum integrates to $(-1)^{n+1}\Gamma(s)/n^s$, so that
$$J_s=2s\,\Gamma(s)\,\eta(s)=2\,\Gamma(s+1)\,\eta(s),\qquad \eta(s)=\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^s}.$$

For $s=0$ the integral is elementary:
$$J_0=\left[-\frac1{e^x+1}\right]_{-\infty}^{\infty}=1 .$$
The same formula covers this case if $\eta(0)$ is defined as the limit of $\eta(s)$ for $s\to0^+$. Indeed, for $0\le s\le2$ the integrand of $J_s$ is bounded by $(1+x^2)F(x)$, which is integrable. Dominated convergence then gives $J_s\to J_0=1$, and since $\Gamma(s+1)\to1$, the limit is $\eta(0)=\tfrac12$.

### Step 4: the Lorenz ratio

Since $\Gamma(p+3)=(p+2)(p+1)\Gamma(p+1)$, the result for $p\ge0$ is
$$\boxed{L=\left(\frac{k_B}{e}\right)^2(p+2)(p+1)\,\frac{\eta(p+2)}{\eta(p)}} .$$

To evaluate it, separate the even terms of the series. For $s>1$ this gives
$$\eta(s)=\zeta(s)-2\sum_{m=1}^\infty\frac1{(2m)^s}=(1-2^{1-s})\zeta(s).$$
With $\zeta(2)=\pi^2/6$ and $\zeta(4)=\pi^4/90$,
$$\eta(2)=\frac{\pi^2}{12},\qquad \eta(3)=\frac34\zeta(3),\qquad \eta(4)=\frac78\,\frac{\pi^4}{90}.$$
The series at $s=1$ is that of the logarithm, $\eta(1)=\ln2$. The three lowest integer powers follow.

- For $p=0$: $\;2\,\eta(2)/\eta(0)=\pi^2/3$.
- For $p=1$: $\;6\,\eta(3)/\eta(1)=9\zeta(3)/(2\ln2)$.
- For $p=2$: $\;12\,\eta(4)/\eta(2)=7\pi^2/5$.

Division by $\pi^2/3$ gives the ratios to $L_0$:

| $p$ | Energy dependence of $\tau$ | $L/L_0$ | Value |
|---|---|---|---|
| 0 | $\tau\propto1/\lvert E\rvert$ | $1$ | 1 |
| 1 | $\tau$ constant | $27\zeta(3)/(2\pi^2\ln2)$ | 2.37 |
| 2 | $\tau\propto\lvert E\rvert$ | $21/5$ | 4.20 |

The second column follows from $\Sigma\propto\tau D\propto\tau|E|$.

The growth with $p$ is general. The ratio $J_{p+2}/J_p$ is the mean $\langle x^2\rangle$ in the normalized weight $|x|^pF(x)/J_p$. Differentiation with respect to $p$ gives
$$\frac{d}{dp}\frac{J_{p+2}}{J_p}=\langle x^2\ln|x|\rangle-\langle x^2\rangle\langle\ln|x|\rangle
=\tfrac12\left\langle(x^2-y^2)(\ln|x|-\ln|y|)\right\rangle ,$$
where $y$ is a second variable, independent of $x$ and with the same weight. The two factors in the last mean have the same sign, so the derivative is positive. A larger $p$ shifts the weight of conduction toward carriers with larger $|E|$, and each of these carries more heat.

### Step 5: short-range disorder gives $p=0$

For the graphene model take the disorder potential
$$U(\mathbf r)=u\sum_j\delta(\mathbf r-\mathbf R_j),$$
with independent, uniformly distributed positions $\mathbf R_j$ and density $n_i$. It acts as the identity on sublattice, valley and spin. Scattering is treated by the golden rule in first Born approximation.

In one valley the band states have spinors $(1,\,s e^{i\varphi})^{T}/\sqrt2$, where $\varphi$ is the direction of $\mathbf k$. For $E\ne0$, energy conservation leaves $s$ unchanged. The squared overlap of two states whose directions differ by $\theta$ is
$$\left|\frac{1+e^{i\theta}}2\right|^2=\frac{1+\cos\theta}2 .$$
The mirror image in the second valley has the same overlap.

For a layer of area $A$ and $\mathbf k'\ne\mathbf k$, the phases of different scatterers average to zero. The mean squared matrix element is then $(n_iu^2/A)(1+\cos\theta)/2$. Forward scattering carries the weight $1-\cos\theta=0$ and does not contribute to $1/\tau$. The final states belong to the same valley and spin, with density $|E|/(2\pi\hbar^2v^2)$ per area, so
$$\frac1\tau=\frac{2\pi}{\hbar}\,n_iu^2\,\frac{|E|}{2\pi\hbar^2v^2}\int_0^{2\pi}\frac{d\theta}{2\pi}\,\frac{(1+\cos\theta)(1-\cos\theta)}2 .$$
The integrand is $\tfrac12\sin^2\theta$, whose angular mean is $\tfrac14$. Therefore
$$\frac1\tau=\frac{n_iu^2|E|}{4\hbar^3v^2}.$$

The density of states in $\Sigma$ grows as $|E|$ while $\tau$ falls as $1/|E|$. Their product is constant:
$$\Sigma(E)=\frac{e^2v^2}{2}\,\frac{4\hbar^3v^2}{n_iu^2|E|}\,\frac{2|E|}{\pi\hbar^2v^2}
=\frac{4e^2\hbar v^2}{\pi n_iu^2}\equiv\Sigma_0 .$$
The single point $E=0$, at which the quotient is not defined, has no weight in the integrals. This is the case $p=0$, and
$$\sigma=\Sigma_0,\qquad S=0,\qquad \kappa=L_0T\Sigma_0 .$$

For constant $\Sigma$ the result also extends beyond neutrality. With $x=(E-\mu)/(k_BT)$ the integrals become $K_n=\Sigma_0(k_BT)^n\int x^nF(x)\,dx$ and no longer contain $\mu$. Under the stated premises, $S=0$ and $L=L_0$ then hold at every chemical potential.

### Numerical illustration

Consider a neutral graphene model layer at 300 K. The assumed parameters are a Dirac velocity $v$ of 10⁶ m/s, a scatterer density $n_i$ of 10¹² cm$^{-2}$ and a scatterer strength $u$ of 4 eV nm$^2$.

The relaxation time enters through the dimensionless product
$$\frac{|E|\tau}{\hbar}=\frac{4\hbar^2v^2}{n_iu^2},$$
which is 10.8 at every nonzero energy. The sheet conductivity is $\sigma=\Sigma_0=$ 8.39 × 10⁻⁴ S.

With $L_0=$ 2.44 × 10⁻⁸ V$^2$ K$^{-2}$, the electronic sheet heat conductivity is
$$\kappa=L_0T\sigma ,$$
which gives 6.15 × 10⁻⁹ W/K. A square piece of this layer, with no electric current and a temperature difference of 2 K between two opposite edges, carries an electronic heat flow $\kappa\,\Delta T$ of 1.23 × 10⁻⁸ W.